Appendix: Overlay error from mask non-flatness under oblique illumination

A reflective mask is illuminated obliquely, so a height error of its surface moves the printed pattern sideways. The shift at the wafer has magnitude h tan θ / M, where h is the height error, θ the chief-ray angle at the mask and M the reduction in the plane of incidence. The derivation finds the shift from one ray, proves with waves that the whole image is centred there, and applies the result to a bowed mask.

1. Conventions and premises

The plane z = 0 is the nominal object plane of the projection optics, and z points from the mask towards the optics. The y axis lies in the plane of incidence and the x axis is perpendicular to it. The central illumination ray travels along (0, sin θ, −cos θ). The chief ray leaves the mask along (0, sin θ, cos θ), with 0 < θ < π/2. A height error h is positive towards the optics. The wafer axis Y is oriented so that a mask point at y in the object plane is imaged to Y = y/M.

The premises are:

(a) The patch of mask that forms the image of a feature is displaced rigidly by h along z. It is neither tilted nor moved in x or y.

(b) The optics image the plane z = 0 without aberration onto the wafer plane, which stays fixed. The pupil is centred on the chief ray and its transmission is symmetric about that centre.

(c) The illumination is an incoherent sum of plane waves, distributed symmetrically about the central direction.

(d) The feature is symmetric under point reflection in the mask plane. Its diffraction amplitudes A(q), where q is the tangential wave vector added by the pattern and phases are referred to the centre of the feature, do not depend on the illumination direction within the source and satisfy A(−q) = A(q).

(e) The layer beneath is printed at its design position, so the overlay error equals the placement error of the layer considered.

2. The shift of the chief ray

Let the centre of the feature have design position y₀. With the height error it lies at (y, z) = (y₀, h). The chief ray through it is

y = y₀ + s sin θ,  z = h + s cos θ,

where s is the path length along the ray. Extended to the nominal object plane, the ray satisfies z = 0, which gives s = −h / cos θ. It therefore crosses that plane at

y = y₀ − h tan θ.  (1)

The optics receive this ray as if it came from the crossing point. By premise (b) it reaches the wafer at the image of that point, Y = (y₀ − h tan θ)/M.

3. The phase caused by a height error

It remains to show that the image formed by all collected rays is centred on this chief ray. Let k = 2π/λ, where λ is the wavelength, and let the fields vary as exp(i k·r − iωt).

Consider a structure that scatters an incident wave vector k_in into k_out. If the structure is translated by a vector d, the incident wave at the structure gains the factor exp(i k_in·d). The outgoing wave, referred to the old origin, gains exp(−i k_out·d). The scattered amplitude is thus multiplied by

exp[i (k_in − k_out)·d].  (2)

Let p = (p_x, p_y) be the offset of a source point from the central direction, measured as a tangential wave vector. Let q = (q_x, q_y) be the tangential wave vector added by the pattern, and let u = p + q. The outgoing wave has tangential components (u_x, k sin θ + u_y), and its z component is

W(u) = √[k² − u_x² − (k sin θ + u_y)²].

Two cases of (2) are needed. A sideways translation by a distance a along y gives the phase −q_y a. A translation by h along z gives the phase

φ = −h |k_in,z| − h W(u).  (3)

Expanding W to second order in u gives

W(u) = k cos θ − u_y tan θ − u_x²/(2k cos θ) − u_y²/(2k cos³ θ).  (4)

The coefficient of u_y² has two parts. The square under the root contributes −1/(2k cos θ), and the second-order term of the root contributes −sin² θ/(2k cos³ θ). Their sum is −1/(2k cos³ θ), because cos² θ + sin² θ = 1.

Insert (4) into (3) and write u_y = p_y + q_y. The terms −h|k_in,z|, −hk cos θ and h p_y tan θ do not contain q. They are common to all waves that come from one source point, so they cancel in the intensity produced by that point. What remains is

φ = q_y h tan θ + Q(p + q),  (5)

Q(u) = h u_x²/(2k cos θ) + h u_y²/(2k cos³ θ).

Comparing the first term of (5) with the phase −q_y a of a sideways translation gives a = −h tan θ, in agreement with (1). The incoming path adds no second contribution h tan θ, because its phase is the same for every q. The term Q is the defocus.

4. Defocus does not move the centre

Let ρ be the image position relative to the design centre, expressed in mask coordinates, and let e be the unit vector along y. With source weights w(p), diffraction amplitudes A(q) and pupil transmission P(u), the intensity is

I(ρ) = Σ_p w(p) |Σ_q A(q) P(p + q) exp{i q·(ρ + e h tan θ) + i Q(p + q)}|².  (6)

For continuous sources or spectra the sums stand for integrals. Measure position from the shifted point by setting ρ = −e h tan θ + η. The exponent then contains q·η + Q(p + q).

Now replace η by −η, and rename the summation variables p → −p and q → −q. The product q·η in the exponent returns to its original form. Premises (b) to (d) give P(−u) = P(u), w(−p) = w(p) and A(−q) = A(q), and the quadratic form obeys Q(−u) = Q(u). Every factor is restored, hence

I(−e h tan θ − η) = I(−e h tan θ + η).  (7)

The image is symmetric about ρ = −e h tan θ. This centre moves continuously to the design centre as h goes to zero, which identifies it also for a periodic pattern with several centres of symmetry.

5. Overlay error at the wafer

Dividing the mask-side shift by the reduction along y gives the signed overlay error

δ = −h tan θ / M,  |δ| = |h| tan θ / M.  (8)

The error is directed along the plane of incidence. The reduction along x does not enter. The sign follows from the chosen axes: a surface displaced towards the optics shifts the image against the tangential direction of the chief ray. The result holds under premises (a) to (e) and the second-order expansion (4).

6. A bowed mask

Let the chuck bend the mask into a parabolic cylinder across a field of width L, with its centre raised by B above its edges:

h(x) = B (1 − 4x²/L²),  −L/2 ≤ x ≤ L/2.  (9)

The field width is taken along x, perpendicular to the plane of incidence, and θ and its plane are taken as constant across the field. Equation (8), applied locally, gives

δ(x) = −D (1 − 4x²/L²),  D = B tan θ / M.  (10)

Thus a height profile along x produces displacements along y.

A uniform translation of the exposure can remove the mean of δ. The mean of 1 − 4x²/L² over the field is 1 − 1/3 = 2/3, so the residual error is

δ_res(x) = δ(x) + 2D/3 = −D (1/3 − 4x²/L²).  (11)

It equals −D/3 at the centre and +2D/3 at the edges. Its range is still D, since a translation changes all values equally. A further correction proportional to x does not reduce the mean square: δ_res is even in x, so its product with x integrates to zero over the field.

With v = 2x/L, the mean square residual is

D² ∫₀¹ (1/3 − v²)² dv = D² (1/9 − 2/9 + 1/5) = 4D²/45.

The root-mean-square residual is therefore

δ_rms = 2D/(3√5).  (12)

7. Numerical illustration

Take a chuck-induced bow B = 200 nm across a field L = 104 mm. The model uses an assumed chief-ray angle θ = 6° and an assumed reduction M = 4 in the plane of incidence.

The mask-side shift at the centre of the field has magnitude B tan θ = 21.0 nm. Division by M gives the wafer-side value

D = 5.26 nm.

Before correction, the overlay error is −5.26 nm at x = 0 and zero at x = ±52 mm. After the mean is removed, it is −1.75 nm at the centre and +3.50 nm at the edges, with a root-mean-square value of 1.57 nm. For this model, the bow leaves an overlay range of 5.26 nm that neither a uniform translation nor a correction linear in x reduces.